# Why norm conservation makes pseudopotentials transferable to first order in energy: test program

```python
"""
Result under test (Hartree atomic units, radial wave u = r R):
  L(E) = u'(rc)/u(rc) obeys dL/dE = -2 N, N = int_0^rc u^2 dr / u(rc)^2.
For a pseudopotential with the true tail outside rc and the true L at E0,
  d(delta_ps - delta_ae)/dE = (2/k) f(rc)^2 (N_ps - N_ae) at E0,
so equal norms make phase shifts agree to first order in E - E0.
Symbols: delta phase shift, k = sqrt(2E), f wave of unit asymptotic amplitude,
ae = true potential, ps = pseudopotential, q = N_ps/N_ae at E0.
Model: V(r) = -(Z/r) exp(-r/a).
"""
import math
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn

Z, A_SCREEN, RC, E0 = 5.0, 1.0, 1.2, 0.5
R_START, R_FAR = 1e-4, 30.0
x_gl, w_gl = np.polynomial.legendre.leggauss(60)
nodes = 0.5 * RC * (x_gl + 1)
weights = 0.5 * RC * w_gl


def v_true(r):
    return -Z / r * math.exp(-r / A_SCREEN)


# potential function, Coulomb strength at origin, constant term at origin
TRUE = (v_true, Z, Z / A_SCREEN)


def interior(pot, l, energy):
    """Integrate w = u/r^(l+1); return L and u at the nodes, with u(rc)=1."""
    v, zc, v0 = pot
    b1 = -zc / (l + 1)
    b2 = (-2 * zc * b1 + 2 * (v0 - energy)) / (4 * l + 6)
    start = [1 + b1 * R_START + b2 * R_START**2, b1 + 2 * b2 * R_START]

    def rhs(r, y):
        return (y[1], 2 * (v(r) - energy) * y[0] - 2 * (l + 1) / r * y[1])

    sol = solve_ivp(rhs, (R_START, RC), start, method="DOP853",
                    rtol=1e-12, atol=1e-13, t_eval=np.append(nodes, RC))
    assert sol.success
    w, wp = sol.y
    u = (nodes / RC)**(l + 1) * w[:-1] / w[-1]
    return (l + 1) / RC + wp[-1] / w[-1], u


def exterior(l, energy, log_der):
    """Continue u(rc)=1, u'(rc)=L in the true tail; return delta and f(rc)."""
    def rhs(r, y):
        return (y[1], (l * (l + 1) / r**2 + 2 * (v_true(r) - energy)) * y[0])

    sol = solve_ivp(rhs, (RC, R_FAR), [1.0, log_der], method="DOP853",
                    rtol=1e-12, atol=1e-13)
    assert sol.success
    u, du = sol.y[:, -1]
    k = math.sqrt(2 * energy)
    x = k * R_FAR
    j, y = spherical_jn(l, x), spherical_yn(l, x)
    s, ds = x * j, j + x * spherical_jn(l, x, derivative=True)
    c, dc = -x * y, -y - x * spherical_yn(l, x, derivative=True)
    amp_cos = c * du / k - dc * u
    amp_sin = ds * u - s * du / k
    return math.atan2(amp_sin, amp_cos), 1 / math.hypot(amp_sin, amp_cos)


def norm(u):
    return float(np.sum(weights * u**2))


def slope(func, h=0.003):
    """Fourth-order central derivative at E0."""
    return (8 * (func(E0 + h) - func(E0 - h))
            - func(E0 + 2 * h) + func(E0 - 2 * h)) / (12 * h)


def make_pseudo(l, q):
    """Invert a nodeless wave with the true L at E0 and q times the norm."""
    log_der, u_ae = interior(TRUE, l, E0)
    target = q * norm(u_ae)
    p1 = log_der - (l + 1) / RC
    p2 = 2 * (v_true(RC) - E0) - 2 * (l + 1) * p1 / RC - p1**2
    a0 = -(l + 1) * math.log(RC)
    a1 = RC * p1 / 2
    a2 = (RC**2 * p2 - RC * p1) / 8
    yn = (nodes / RC)**2 - 1

    def wave(t):
        return nodes**(l + 1) * np.exp(a0 + a1 * yn + a2 * yn**2 - t * yn**3)

    t = brentq(lambda s: norm(wave(s)) - target, -60, 60, xtol=1e-13)

    def v(r):
        y = (r / RC)**2 - 1
        py = a1 + 2 * a2 * y - 3 * t * y**2
        pyy = 2 * a2 - 6 * t * y
        dp = py * 2 * r / RC**2
        ddp = py * 2 / RC**2 + pyy * 4 * r**2 / RC**4
        return E0 + (l + 1) * 2 * py / RC**2 + 0.5 * (ddp + dp**2)

    return (v, 0.0, v(0.0)), t


def phase(pot, l, energy):
    return exterior(l, energy, interior(pot, l, energy)[0])[0]


def phase_error(pot, l, energy):
    """delta_ps - delta_ae reduced modulo pi to [-pi/2, pi/2)."""
    d = phase(pot, l, energy) - phase(TRUE, l, energy)
    return (d + math.pi / 2) % math.pi - math.pi / 2


print(f"Z = {Z:.1f}, a = {A_SCREEN:.1f} bohr, rc = {RC:.1f} bohr")
print(f"reference energy E0 = {E0:.2f} hartree, "
      f"k = {math.sqrt(2 * E0):.4f} 1/bohr")
print(f"true potential at rc = {v_true(RC):.4f} hartree")

# Slope of L against the enclosed norm in the true potential
for l in (0, 1, 2):
    L0, u0 = interior(TRUE, l, E0)
    numeric = slope(lambda e: interior(TRUE, l, e)[0])
    assert abs(numeric + 2 * norm(u0)) < 1e-5 * abs(numeric)
    print(f"l={l}: L = {L0:.5f} 1/bohr, N = {norm(u0):.6f} bohr, "
          f"dL/dE = {numeric:.6f}, -2N = {-2 * norm(u0):.6f} (a.u.)")

# Exact identity at two well separated energies
E1 = 1.0
L0, u0 = interior(TRUE, 0, E0)
L1, u1 = interior(TRUE, 0, E1)
overlap = float(np.sum(weights * u0 * u1))
assert abs((L1 - L0) + 2 * (E1 - E0) * overlap) < 1e-6
print(f"l=0, E = {E1:.1f} and {E0:.1f} hartree: L difference = "
      f"{L1 - L0:.6f} 1/bohr")
print(f"  from overlap {overlap:.6f} bohr: "
      f"{-2 * (E1 - E0) * overlap:.6f} 1/bohr")

# Pseudopotentials with correct and wrong norm
ratios = (0.8, 1.0, 1.2)
pseudos = {}
for l in (0, 1):
    L_ae, u_ae = interior(TRUE, l, E0)
    k = math.sqrt(2 * E0)
    f_rc = exterior(l, E0, L_ae)[1]
    print(f"l={l}: f(rc)^2 = {f_rc**2:.6f}, "
          f"true phase shift mod pi = {phase(TRUE, l, E0) % math.pi:.6f} rad")
    for q in ratios:
        pot, t = make_pseudo(l, q)
        pseudos[l, q] = pot
        L_ps, u_ps = interior(pot, l, E0)
        assert abs(L_ps - L_ae) < 1e-7
        assert abs(norm(u_ps) - q * norm(u_ae)) < 1e-6
        assert abs(pot[0](RC) - v_true(RC)) < 1e-8
        dL = slope(lambda e: interior(pot, l, e)[0])
        assert abs(dL + 2 * norm(u_ps)) < 1e-5 * abs(dL)
        predicted = 2 / k * f_rc**2 * (norm(u_ps) - norm(u_ae))
        measured = slope(lambda e: phase_error(pot, l, e))
        assert abs(measured - predicted) < 1e-5
        print(f" q={q:.1f}: t = {t:.4f}, V_ps(0) = {pot[2]:.4f} hartree, "
              f"dL/dE = {dL:.5f} a.u.")
        print(f"   phase-error slope: numeric {measured + 0.0:.6f}, "
              f"formula {predicted + 0.0:.6f} rad/hartree")

# Core node present in the true wave and absent in the pseudo-wave
nodes_ae = int(np.sum(u0[1:] * u0[:-1] < 0))
u_nc = interior(pseudos[0, 1.0], 0, E0)[1]
nodes_ps = int(np.sum(u_nc[1:] * u_nc[:-1] < 0))
assert nodes_ae == 1 and nodes_ps == 0
print(f"l=0 nodes inside rc: true {nodes_ae}, pseudo (q=1) {nodes_ps}")

# Exterior Wronskian relation away from the reference energy
for l in (0, 1):
    La = interior(TRUE, l, E1)[0]
    Lp = interior(pseudos[l, 0.8], l, E1)[0]
    da, fa = exterior(l, E1, La)
    dp, fp = exterior(l, E1, Lp)
    right = fa * fp * (La - Lp) / math.sqrt(2 * E1)
    assert abs(math.sin(dp - da) - right) < 1e-7
    print(f"l={l}, q=0.8, E={E1:.1f} hartree: sin(phase error) = "
          f"{math.sin(dp - da):.7f}, Wronskian {right:.7f}")

# Growth of the phase error with distance from E0
for q in ratios:
    big = phase_error(pseudos[0, q], 0, E0 + 0.02)
    small = phase_error(pseudos[0, q], 0, E0 + 0.01)
    order = math.log2(abs(big / small))
    assert abs(order - (2 if q == 1.0 else 1)) < 0.2
    print(f"l=0, q={q:.1f}: error at E0+0.02 hartree = {big:.3e} rad, "
          f"at E0+0.01 = {small:.3e} rad, order {order:.3f}")

for e in (E0 - 0.1, E0 + 0.1):
    errors = [abs(phase_error(pseudos[0, q], 0, e)) for q in ratios]
    assert errors[1] < errors[0] and errors[1] < errors[2]

print("l=0 table: E (hartree), true phase mod pi (rad), "
      "errors (rad) for q=0.8, 1.0, 1.2")
for e in (0.1, 0.3, 0.4, 0.5, 0.6, 0.7, 1.0, 1.5):
    errs = [phase_error(pseudos[0, q], 0, e) for q in ratios]
    print(f" {e:.1f}  {phase(TRUE, 0, e) % math.pi:.5f}  "
          + "  ".join(f"{round(d, 6) + 0.0:+.6f}" for d in errs))

print("every check passed")
```

It prints:

```
Z = 5.0, a = 1.0 bohr, rc = 1.2 bohr
reference energy E0 = 0.50 hartree, k = 1.0000 1/bohr
true potential at rc = -1.2550 hartree
l=0: L = -0.68157 1/bohr, N = 0.620500 bohr, dL/dE = -1.241000, -2N = -1.241000 (a.u.)
l=1: L = -1.10436 1/bohr, N = 1.058280 bohr, dL/dE = -2.116559, -2N = -2.116559 (a.u.)
l=2: L = 1.55136 1/bohr, N = 0.241909 bohr, dL/dE = -0.483818, -2N = -0.483818 (a.u.)
l=0, E = 1.0 and 0.5 hartree: L difference = -0.702384 1/bohr
  from overlap 0.702384 bohr: -0.702384 1/bohr
l=0: f(rc)^2 = 0.412994, true phase shift mod pi = 1.431876 rad
 q=0.8: t = -1.2842, V_ps(0) = 8.1460 hartree, dL/dE = -0.99280 a.u.
   phase-error slope: numeric -0.102505, formula -0.102505 rad/hartree
 q=1.0: t = -0.4561, V_ps(0) = 2.9703 hartree, dL/dE = -1.24100 a.u.
   phase-error slope: numeric 0.000000, formula -0.000000 rad/hartree
 q=1.2: t = 0.0305, V_ps(0) = -0.0708 hartree, dL/dE = -1.48920 a.u.
   phase-error slope: numeric 0.102505, formula 0.102505 rad/hartree
l=1: f(rc)^2 = 0.357665, true phase shift mod pi = 2.565253 rad
 q=0.8: t = -0.0340, V_ps(0) = -5.3652 hartree, dL/dE = -1.69325 a.u.
   phase-error slope: numeric -0.151404, formula -0.151404 rad/hartree
 q=1.0: t = 0.4975, V_ps(0) = -10.9016 hartree, dL/dE = -2.11656 a.u.
   phase-error slope: numeric 0.000000, formula 0.000000 rad/hartree
 q=1.2: t = 0.8540, V_ps(0) = -14.6156 hartree, dL/dE = -2.53987 a.u.
   phase-error slope: numeric 0.151404, formula 0.151404 rad/hartree
l=0 nodes inside rc: true 1, pseudo (q=1) 0
l=0, q=0.8, E=1.0 hartree: sin(phase error) = -0.0496864, Wronskian -0.0496864
l=1, q=0.8, E=1.0 hartree: sin(phase error) = -0.0702555, Wronskian -0.0702555
l=0, q=0.8: error at E0+0.02 hartree = -2.050e-03 rad, at E0+0.01 = -1.025e-03 rad, order 1.000
l=0, q=1.0: error at E0+0.02 hartree = 3.522e-06 rad, at E0+0.01 = 8.796e-07 rad, order 2.002
l=0, q=1.2: error at E0+0.02 hartree = 2.060e-03 rad, at E0+0.01 = 1.028e-03 rad, order 1.004
l=0 table: E (hartree), true phase mod pi (rad), errors (rad) for q=0.8, 1.0, 1.2
 0.1  2.27669  +0.034022  +0.001107  -0.030642
 0.3  1.73755  +0.020163  +0.000337  -0.019144
 0.4  1.56894  +0.010222  +0.000086  -0.009961
 0.5  1.43188  +0.000000  +0.000000  +0.000000
 0.6  1.31632  -0.010225  +0.000089  +0.010489
 0.7  1.21639  -0.020341  +0.000358  +0.021400
 1.0  0.97848  -0.049707  +0.002276  +0.056248
 1.5  0.69882  -0.095154  +0.009302  +0.120334
every check passed
```
